**Landau-Zener passages and the classical multiphonon capture rate**

The program tests $k = (2\pi/\hbar)V^2(4\pi\lambda k_BT)^{-1/2}\exp[-(\lambda+\varepsilon)^2/(4\lambda k_BT)]$, where $V$ is the electronic coupling, $\lambda$ the reorganisation energy, $\varepsilon$ the final minus the initial minimum, and $k_BT$ the thermal energy. It asserts that the single-passage and two-passage hop formulas agree with numerical solutions of the two-level Schrödinger equation. Hop weights summed over the crossings of thermal trajectories give 0.4985 of the closed total in each direction, which agrees with one half within the asserted relative tolerance of 0.3%. Further assertions cover the delta-function average with two crossings, the finite-coupling law, the Airy average, the multiphonon line weight against explicit oscillator overlaps, and its classical limit. For the example trap at 400 K the output gives 8.09 s⁻¹ both from the passage count and from the golden rule, and a capture time of 0.124 s. With the line weight spread evenly over one vibrational quantum, the quantum rate is higher than the classical one by a factor of 1.89 at 400 K and 4.15 at 300 K. The output also sizes further effects under restricted conditions: channel energies within a single subband, unequal curvature at fixed vertical gap, a trap-level shift by the oxide field at fixed sheet density and channel level, trap depth through the coupling alone, and finite coupling for passages counted separately at constant velocity.

## Check in Python

```python
# RESULT UNDER TEST
# Weak Landau-Zener hops, averaged over thermal crossings in both directions,
# give the classical golden-rule capture rate
#   k = (2 pi/hbar) V^2 exp(-(lam+eps)^2/(4 lam kT)) / sqrt(4 pi lam kT)
# for two equal parabolas. Symbols:
#   V    coupling between the initial (1) and final (2) electronic states
#   lam  reorganisation energy, eps  final minimum minus initial minimum
#   hw   vibrational quantum, kT  thermal energy, gap  U2 - U1
# Energies are in eV unless a name or comment says otherwise.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import airy, ive

EV = sc.e
HBAR = sc.hbar / EV            # eV s
KB = sc.k / EV                 # eV/K


def close(x, y, tol):
    return abs(x - y) <= tol * abs(y)


def hop_probability(gap, V, T):
    """Two-level Schroedinger equation, hbar = 1, between dressed states."""
    def dressed(t, i):
        _, U = np.linalg.eigh(np.array([[0.0, V], [V, gap(t)]]))
        return U[:, np.argmax(np.abs(U[i]))]

    def rhs(t, c):
        return np.array([-1j * V * c[1], -1j * (V * c[0] + gap(t) * c[1])])
    sol = solve_ivp(rhs, (-T, T), dressed(-T, 0).astype(complex),
                    method="DOP853", rtol=1e-9, atol=1e-11)
    return abs(np.vdot(dressed(T, 1), sol.y[:, -1]))**2


def golden_density(lam, eps, kT):
    """Closed form of the thermal average of delta(U2-U1), in 1/eV."""
    return np.exp(-(lam + eps)**2 / (4*lam*kT)) / np.sqrt(4*np.pi*lam*kT)


def crossing_sum(a, b, eps, kT):
    """Sum of p1/|slope of gap| for U1 = a s^2, U2 = b (s-1)^2 + eps."""
    total = 0.0
    for s in np.roots([b - a, -2*b, b + eps]):
        if abs(np.imag(s)) < 1e-12:
            s = np.real(s)
            p1 = np.sqrt(a/(np.pi*kT)) * np.exp(-a*s*s/kT)
            total += p1 / abs(2*b*(s - 1) - 2*a*s)
    return total


def quantum_density(lam, quanta, hw, kT):
    """Multiphonon line weight per hw, for eps = -quanta*hw, in 1/eV."""
    S = lam/hw
    n = 1/np.expm1(hw/kT)
    z = 2*S*np.sqrt(n*(n + 1))
    log_w = -S*(2*n + 1) + z + 0.5*quanta*np.log((n + 1)/n)
    return np.exp(log_w) * ive(quanta, z) / hw


def finite_coupling_deficit(a):
    """Fraction by which full Landau-Zener lowers the weak-coupling rate,
    counting each passage alone and at constant velocity;
    a is the weak hop probability at the velocity sqrt(kT/m)."""
    y = np.linspace(np.log(1e-12), np.log(12.0), 200001)
    x = np.exp(y)
    u = a/x
    h = 1 + np.expm1(-u)/u
    return np.sqrt(2/np.pi) * trapezoid(np.exp(-x*x/2)*h*x, y)


def deficit_formula(a):
    c = 1.5 - 1.5*np.euler_gamma + 0.5*np.log(2)
    return a/np.sqrt(2*np.pi) * (np.log(1/a) + c)


# --- single passage: time-dependent quantum mechanics against the formulas
p_weak = hop_probability(lambda t: t, 0.01, 40.0)
p_strong = hop_probability(lambda t: t, 0.4, 40.0)
assert close(p_weak, 2*np.pi*0.01**2, 1e-3)
assert close(p_strong, 1 - np.exp(-2*np.pi*0.4**2), 1e-3)

# --- two coherent passages around a turning point: Airy amplitude
for x in (1.0, -0.5):
    p_two = hop_probability(lambda t: x - t*t, 0.01, 15.0)
    assert close(p_two, (0.01*2*np.pi*airy(-x)[0])**2, 5e-3)

# --- crossings counted on thermal trajectories (m = omega = kT = 1)
q_cross = 1.4
dy = 0.0125
y = (np.arange(400) + 0.5)*dy
energy = q_cross**2/2 + y**2
t = np.linspace(0, 2*np.pi, 4001)
q = np.sqrt(2*energy)[:, None] * np.cos(t)
above = q > q_cross
speed = np.maximum(np.abs(np.diff(q, axis=1)) / (t[1] - t[0]), 1e-12)
down = above[:, :-1] & ~above[:, 1:]
up = ~above[:, :-1] & above[:, 1:]
weight = np.exp(-energy) * 2*y*dy / (2*np.pi)
count_down = np.sum(weight*np.sum(down, axis=1))
count_up = np.sum(weight*np.sum(up, axis=1))
hops_down = np.sum(weight*np.sum(down/speed, axis=1))
hops_up = np.sum(weight*np.sum(up/speed, axis=1))
density_at_cross = np.exp(-q_cross**2/2)/np.sqrt(2*np.pi)
assert close(count_down + count_up, np.exp(-q_cross**2/2)/np.pi, 3e-3)
assert close(hops_down + hops_up, density_at_cross, 3e-3)
assert close(hops_down, density_at_cross/2, 3e-3)
assert close(hops_up, density_at_cross/2, 3e-3)

# --- thermal average of delta(gap) with unequal curvatures, two crossings
s = np.linspace(-16, 16, 2000001)
a1, b1, e1, half_width = 0.125, 0.375, -1.0, 0.01
boltz = np.exp(-a1*s*s)
inside = np.abs(b1*(s - 1)**2 + e1 - a1*s*s) < half_width
window_average = boltz[inside].sum()/boltz.sum()/(2*half_width)
two_crossings = crossing_sum(a1, b1, e1, 1.0)
assert close(window_average, two_crossings, 2e-3)

# --- finite coupling: logarithmic law against quadrature
assert close(finite_coupling_deficit(1e-4), deficit_formula(1e-4), 1e-3)

# --- multiphonon line weight against explicit oscillator overlaps
N, S_test, kT_test, quanta_test = 120, 2.0, 0.7, 1
lower = np.diag(np.sqrt(np.arange(1, N)), 1)
D = expm(np.sqrt(S_test)*(lower.T - lower))
levels = np.arange(50)
pop = np.exp(-levels/kT_test)*(1 - np.exp(-1/kT_test))
overlap_sum = np.sum(pop*D[levels + quanta_test, levels]**2)
assert close(overlap_sum, quantum_density(S_test, quanta_test, 1.0, kT_test),
             1e-8)

# --- worked example: electron capture into a near-interface oxide trap
lam, eps, hw, V = 2.0, -0.2, 0.05, 1e-5
mass_u, T, area_nm2, sheet_cm2 = 30.0, 400.0, 100.0, 1e12
kT = KB*T
omega = hw/HBAR
quanta = int(round(-eps/hw))
assert abs(quanta*hw + eps) < 1e-12


def crossing_rates(mass_u):
    """SI evaluation from position density, velocities and hop chances."""
    m = mass_u*sc.atomic_mass
    K = m*omega**2
    d = np.sqrt(2*lam*EV/K)
    qc = brentq(lambda q: 0.5*K*(q - d)**2 + eps*EV - 0.5*K*q*q, -5*d, 5*d)
    slope = abs(K*(qc - d) - K*qc)
    vth = np.sqrt(kT*EV/m)
    p1 = np.sqrt(K/(2*np.pi*kT*EV))*np.exp(-0.5*K*qc**2/(kT*EV))
    a = 2*np.pi*(V*EV)**2/(sc.hbar*slope*vth)

    def integrand(w):
        return (abs(w)*np.exp(-w*w/2)/np.sqrt(2*np.pi)
                * -np.expm1(-a/abs(w)) / a)
    forward = p1*vth*a*quad(integrand, 0, 10)[0]
    backward = p1*vth*a*quad(integrand, -10, 0)[0]
    return dict(m=m, K=K, d=d, qc=qc, slope=slope, vth=vth, p1=p1, a=a,
                forward=forward, backward=backward)


ex = crossing_rates(mass_u)
rate = 2*np.pi/HBAR*V**2*golden_density(lam, eps, kT)
rate_sum = ex["forward"] + ex["backward"]
assert close(rate_sum, rate, 1e-5)
other = crossing_rates(3*mass_u)
assert close(other["forward"] + other["backward"], rate, 1e-5)
barrier = 0.5*ex["K"]*ex["qc"]**2/EV
assert close(barrier, (lam + eps)**2/(4*lam), 1e-9)
mean_speed = ex["vth"]*np.sqrt(2/np.pi)
crossings = ex["p1"]*mean_speed
assert close(crossings, omega/np.pi*np.exp(-barrier/kT), 1e-9)
mean_hop = rate_sum/crossings

# coherent pairs of passages at constant force, thermally averaged
force = ex["K"]*ex["qc"]
kappa = (ex["slope"]*force/(2*ex["m"]*sc.hbar))**(1/3)
b = sc.hbar*force*kappa/ex["slope"]/(kT*EV)
xs = np.linspace(-15, 40/b, 200001)
amp2 = (V/HBAR*2*np.pi/kappa*airy(-xs)[0])**2
coherent = (omega/(2*np.pi)*np.exp(-barrier/kT)
            * trapezoid(b*np.exp(-b*xs)*amp2, xs))
assert close(coherent, rate*np.exp(b**3/12), 1e-4)

# classical limit of the quantum golden rule at fixed lam, eps and kT
limit_ratios = []
for small_hw in (0.01, 0.002):
    n_q = int(round(-eps/small_hw))
    limit_ratios.append(quantum_density(lam, n_q, small_hw, kT)
                        / golden_density(lam, eps, kT))
assert abs(limit_ratios[1] - 1) < 2e-3
assert abs(limit_ratios[1] - 1) < abs(limit_ratios[0] - 1)/10

# sizes of neglected effects
quantum_400 = (quantum_density(lam, quanta, hw, kT)
               / golden_density(lam, eps, kT))
kT300 = KB*300.0
rate300 = 2*np.pi/HBAR*V**2*golden_density(lam, eps, kT300)
quantum_300 = (quantum_density(lam, quanta, hw, kT300)
               / golden_density(lam, eps, kT300))

mass_channel, valleys = 0.19, 2
dos = valleys*mass_channel*sc.m_e/(np.pi*sc.hbar**2)*EV*1e-4  # 1/(eV cm2)
eta = np.log(np.expm1(sheet_cm2/(dos*kT)))
E = np.linspace(0, 1.5, 150001)
fermi = 1/(np.exp(E/kT - eta) + 1)
assert close(dos*trapezoid(fermi, E), sheet_cm2, 1e-5)
relative = golden_density(lam, eps - E, kT)/golden_density(lam, eps, kT)
band_fermi = trapezoid(fermi*relative, E)/trapezoid(fermi, E)
boltzmann = np.exp(-E/kT)
band_boltz = trapezoid(boltzmann*relative, E)/trapezoid(boltzmann, E)

softness = 0.8     # final curvature / initial curvature, vertical gap kept
soft_ratio = (crossing_sum(lam/softness, lam, eps, kT)
              / golden_density(lam, eps, kT))
depth_nm, field_step = 1.0, 1.0                       # nm, MV/cm
level_shift = field_step*1e8*depth_nm*1e-9            # eV
field_ratio = (golden_density(lam, eps - level_shift, kT)
               / golden_density(lam, eps, kT))
tunnel_barrier, tunnel_mass, depth_step = 3.0, 0.4, 0.1   # eV, m_e, nm
decay = np.sqrt(2*tunnel_mass*sc.m_e*tunnel_barrier*EV)/sc.hbar*1e-9
depth_ratio = np.exp(-2*decay*depth_step)
a_limit = brentq(lambda a: 1/(1 - finite_coupling_deficit(a)) - 1.1,
                 1e-4, 1.0)
V_limit = V*np.sqrt(a_limit/ex["a"])

print(f"LZ test, V=0.01, sweep 1: numerical hop = {p_weak:.5e}")
print(f"LZ test, V=0.4, sweep 1: numerical hop = {p_strong:.5f}")
print(f"trajectory hops, down / closed total = "
      f"{hops_down/density_at_cross:.4f}")
print(f"trajectory hops, up / closed total = {hops_up/density_at_cross:.4f}")
print(f"two-crossing test: window average = {window_average:.5f} per kT")
print(f"two-crossing test: crossing sum = {two_crossings:.5f} per kT")
print(f"reorganisation energy = {lam:.2f} eV")
print(f"final minus initial minimum = {eps:.2f} eV")
print(f"vibrational quantum = {hw*1e3:.1f} meV")
print(f"coupling V = {V*1e3:.3f} meV")
print(f"mode mass = {mass_u:.1f} u")
print(f"temperature = {T:.1f} K, kT = {kT*1e3:.3f} meV")
print(f"normalisation area = {area_nm2:.1f} nm2")
print(f"sheet density = {sheet_cm2:.2e} cm^-2")
print(f"displacement of minima = {ex['d']*1e9:.5f} nm")
print(f"crossing position = {ex['qc']*1e9:.5f} nm")
print(f"barrier = {barrier:.4f} eV")
print(f"force difference = {ex['slope']/EV*1e-9:.3f} eV/nm")
print(f"velocity sqrt(kT/m) = {ex['vth']:.2f} m/s")
print(f"position density at crossing = {ex['p1']*1e-9:.4e} nm^-1")
print(f"crossings, both directions = {crossings:.4e} s^-1")
print(f"constant-velocity hop formula at sqrt(kT/m) = {ex['a']:.4e}")
print(f"mean of constant-velocity hop formula = {mean_hop:.4e}")
print(f"rate, forward crossings = {ex['forward']:.4f} s^-1")
print(f"rate, backward crossings = {ex['backward']:.4f} s^-1")
print(f"rate, sum of both = {rate_sum:.4f} s^-1")
print(f"golden-rule prefactor = {rate*np.exp(barrier/kT):.4e} s^-1")
print(f"golden-rule rate = {rate:.4f} s^-1")
electrons = sheet_cm2*area_nm2*1e-14
print(f"electrons in normalisation area = {electrons:.3f}")
print(f"capture coefficient = {rate*area_nm2*1e-14:.4e} cm2/s")
print(f"mean capture time = {1/(rate*electrons):.4f} s")
print(f"golden-rule rate at 300 K = {rate300:.4e} s^-1")
print(f"Airy parameter b = {b:.4f}")
print(f"constant-force coherent factor exp(b^3/12) = {np.exp(b**3/12):.4f}")
print(f"quantum/classical, quantum 10 meV = {limit_ratios[0]:.5f}")
print(f"quantum/classical, quantum 2 meV = {limit_ratios[1]:.5f}")
print(f"quantum/classical, example 400 K = {quantum_400:.4f}")
print(f"quantum/classical, example 300 K = {quantum_300:.4f}")
print(f"channel mass = {mass_channel:.2f} m_e, valleys = {valleys}")
print(f"Fermi level from subband edge = {eta*kT*1e3:.2f} meV")
print(f"channel-energy factor, Fermi = {band_fermi:.4f}")
print(f"channel-energy factor, Boltzmann = {band_boltz:.4f}")
print(f"final/initial curvature = {softness:.2f}: factor {soft_ratio:.4f}")
print(f"field step = {field_step:.1f} MV/cm at depth {depth_nm:.1f} nm")
print(f"trap level shift = {level_shift:.3f} eV: factor {field_ratio:.4f}")
print(f"tunnel barrier = {tunnel_barrier:.1f} eV, "
      f"mass = {tunnel_mass:.1f} m_e")
print(f"amplitude decay constant = {decay:.3f} nm^-1")
print(f"trap deeper by {depth_step:.1f} nm: factor {depth_ratio:.4f}")
print(f"single-pass coupling deficit, example = {deficit_formula(ex['a']):.3e}")
print(f"single-pass V where weak formula is 10% high = {V_limit*1e3:.3f} meV")
print("finished without a failed check")
```

It prints:

```
LZ test, V=0.01, sweep 1: numerical hop = 6.28116e-04
LZ test, V=0.4, sweep 1: numerical hop = 0.63408
trajectory hops, down / closed total = 0.4985
trajectory hops, up / closed total = 0.4985
two-crossing test: window average = 0.20647 per kT
two-crossing test: crossing sum = 0.20648 per kT
reorganisation energy = 2.00 eV
final minus initial minimum = -0.20 eV
vibrational quantum = 50.0 meV
coupling V = 0.010 meV
mode mass = 30.0 u
temperature = 400.0 K, kT = 34.469 meV
normalisation area = 100.0 nm2
sheet density = 1.00e+12 cm^-2
displacement of minima = 0.04722 nm
crossing position = 0.02125 nm
barrier = 0.4050 eV
force difference = 84.716 eV/nm
velocity sqrt(kT/m) = 332.96 m/s
position density at crossing = 7.1838e-04 nm^-1
crossings, both directions = 1.9084e+08 s^-1
constant-velocity hop formula at sqrt(kT/m) = 3.3843e-08
mean of constant-velocity hop formula = 4.2415e-08
rate, forward crossings = 4.0474 s^-1
rate, backward crossings = 4.0474 s^-1
rate, sum of both = 8.0947 s^-1
golden-rule prefactor = 1.0256e+06 s^-1
golden-rule rate = 8.0947 s^-1
electrons in normalisation area = 1.000
capture coefficient = 8.0947e-12 cm2/s
mean capture time = 0.1235 s
golden-rule rate at 300 K = 1.8610e-01 s^-1
Airy parameter b = 1.7107
constant-force coherent factor exp(b^3/12) = 1.5177
quantum/classical, quantum 10 meV = 1.02702
quantum/classical, quantum 2 meV = 1.00107
quantum/classical, example 400 K = 1.8873
quantum/classical, example 300 K = 4.1499
channel mass = 0.19 m_e, valleys = 2
Fermi level from subband edge = -55.39 meV
channel-energy factor, Fermi = 1.8161
channel-energy factor, Boltzmann = 1.7703
final/initial curvature = 0.80: factor 0.2285
field step = 1.0 MV/cm at depth 1.0 nm
trap level shift = 0.100 eV: factor 3.5582
tunnel barrier = 3.0 eV, mass = 0.4 m_e
amplitude decay constant = 5.612 nm^-1
trap deeper by 0.1 nm: factor 0.3255
single-pass coupling deficit, example = 2.455e-07
single-pass V where weak formula is 10% high = 13.267 meV
finished without a failed check
```
